# Power-law conductance of a normal tunnel contact in series with a resistor: test program

```python
"""
Result under test: a normal tunnel contact (resistance R_T, capacitance C) in
series with an ohmic resistance R has, at zero temperature and low bias V,
  R_T dI/dV = exp(-alpha*gamma)/Gamma(1+alpha) * (e V tau/hbar)**alpha,
with alpha = 2 R e^2/h, tau = R C, gamma = Euler's constant.
Reduced units in the functions: energy in hbar/tau, conductance in 1/R_T.
kappa(w) = Re Z_t(w)/R is the relative resistance seen by the contact.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma, loggamma, expit, factorial

e, h, hbar, kB = sc.e, sc.h, sc.hbar, sc.k
R_K = h / e**2
EULER = np.euler_gamma
STEP, SIZE = 4e-4, 2**21


def kappa_lumped(w):
    return 1 / (1 + w**2)


def kappa_line(w, ratio):
    """Resistor with distributed capacitance ratio*C, far end at the source."""
    s = np.sqrt(1j * w * ratio)
    return np.real(1 / (1j * w + s / np.tanh(s)))


def energy_distribution(alpha, kappa, step=STEP, size=SIZE, temp=0.0):
    """Probabilities of energy n*step given to a discrete set of modes."""
    k = np.arange(1, size // 2)
    w = k * step
    strength = alpha * kappa(w) / k
    weights = np.zeros(size)
    weights[k] = strength
    if temp > 0:
        occupation = 1 / np.expm1(np.minimum(w / temp, 600))
        weights[k] += strength * occupation
        weights[size - k] = strength * occupation
    return np.fft.irfft(np.exp(np.fft.rfft(weights) - weights.sum()), size)


def numerical_conductance(alpha, prob, step=STEP, points=2000):
    """Differentiate the zero-temperature golden-rule current.
    The half weight of the zero-frequency end of the mode integral
    shifts all energies by alpha*step/2."""
    current = np.zeros(points + 1)
    current[1:] = step * np.cumsum(np.cumsum(prob[:points]))
    slope = (current[2:] - current[:-2]) / (2 * step)
    bias = (np.arange(1, points) + alpha / 2) * step
    return bias, slope


def power_law(alpha, x):
    return np.exp(-alpha * EULER) / gamma(1 + alpha) * x**alpha


def thermal_current_ratio(alpha, y):
    """Current over its zero-temperature value, y = eV/(2 pi kB T)."""
    log_sinh = np.pi * y + np.log(-np.expm1(-2 * np.pi * y) / 2)
    log_gamma = 2 * np.real(loggamma(1 + alpha / 2 + 1j * y))
    return np.exp(log_gamma + log_sinh - np.log(np.pi)
                  - (1 + alpha) * np.log(y))


def thermal_conductance_ratio(alpha, y):
    d = 1e-4
    up, down = y * (1 + d), y * (1 - d)
    i_up = up**(1 + alpha) * thermal_current_ratio(alpha, up)
    i_down = down**(1 + alpha) * thermal_current_ratio(alpha, down)
    return (i_up - i_down) / (2 * d * y) / ((1 + alpha) * y**alpha)


def fermi_window(energy, temp):
    z = np.clip(energy / temp, -600, 600)
    small = np.abs(z) < 1e-9
    safe = np.where(small, 1.0, z)
    return np.where(small, temp, energy / (-np.expm1(-safe)))


# Example input: rough values for a silicide contact on n+ silicon
side = 50e-9
doping = 5e25
barrier_V = 0.65
eps_si = 11.7 * sc.epsilon_0
rho_contact = 5e-6 * 1e-4
mobility = 80e-4
mass_dos = 1.08 * sc.m_e
mass_tunnel = 0.26 * sc.m_e
C_stray = 0.10e-15
C_wire = 0.05e-15
R = 5e3
T = 0.020
area = side**2
depletion = np.sqrt(2 * eps_si * barrier_V / (e * doping))
C_contact = eps_si * area / depletion
C = C_contact + C_stray
R_T = rho_contact / area
alpha = 2 * R / R_K
tau = R * C

# Test: a charge shift excites an oscillator with Poisson probabilities
grid = np.linspace(-10, 10, 801)
dx = grid[1] - grid[0]
levels, states = eigh_tridiagonal(
    1 / dx**2 + grid**2 / 2, np.full(800, -0.5 / dx**2),
    select='i', select_range=(0, 5))
jump = 54
shifted = np.zeros(801)
shifted[jump:] = states[:-jump, 0]
overlaps = (states.T @ shifted)**2
lam = (jump * dx)**2 / 2
n = np.arange(6)
poisson = np.exp(-lam) * lam**n / factorial(n)
poisson_error = np.max(np.abs(overlaps - poisson))
assert poisson_error < 1e-3

# Test: mode weights of a capacitor joined to a long LC ladder
cells, dt = 1500, 0.04 * tau
cap = np.full(cells, dt / R)
cap[0] = C
spring = np.full(cells, 1 / (R * dt))
spring[0] *= 2
stiffness = spring.copy()
stiffness[1:] += spring[:-1]
w2, modes = eigh_tridiagonal(
    stiffness / cap * tau**2,
    -spring[:-1] / np.sqrt(cap[:-1] * cap[1:]) * tau**2)
w_mode = np.sqrt(w2) / tau
phase_variance = (e / hbar)**2 * hbar * modes[0]**2 / (2 * C * w_mode)
emitted = phase_variance * w_mode
running = np.cumsum(emitted) - emitted / 2
low = w_mode * tau < 3
continuum = alpha / tau * np.arctan(w_mode * tau)
ladder_error = np.max(np.abs(running - continuum)[low]) * tau / alpha
assert ladder_error < 8e-3

# Test: long-time logarithm and phase of the environment correlation
def spectral(w):
    return 1 / (w * (1 + w**2))

t = 40.0
real_part = (quad(lambda w: (1 - np.cos(w * t)) * spectral(w), 0, 1,
                  limit=300)[0] + np.log(2) / 2
             - quad(spectral, 1, np.inf, weight='cos', wvar=t)[0])
assert abs(real_part - np.log(t) - EULER) < 2e-3
t = 1.5
imag_part = (quad(lambda w: np.sin(w * t) * spectral(w), 0, 1)[0]
             + quad(spectral, 1, np.inf, weight='sin', wvar=t)[0])
assert abs(imag_part - np.pi / 2 * (1 - np.exp(-t))) < 1e-5

# Test: Fermi factors of the two electrodes
for energy in (-3.0, 0.7, 5.0):
    counted = quad(lambda u: expit(-u) * expit(u + energy), -60, 60,
                   points=[-energy, 0], limit=300)[0]
    assert abs(counted - fermi_window(np.array(energy), 1.0)) < 1e-6

# Test: conductance from discrete modes against the power law
law_error = 0.0
for a in (0.1, alpha, 1.5):
    p = energy_distribution(a, kappa_lumped)
    x, g = numerical_conductance(a, p)
    use = (x > 0.02) & (x < 0.2)
    correction = 1 - a * x**2 / ((1 + a) * (2 + a))
    deviation = g[use] / (power_law(a, x) * correction)[use] - 1
    law_error = max(law_error, np.max(np.abs(deviation)))
    i = np.argmin(abs(x - 0.1))
    coefficient = (1 - g[i] / power_law(a, x[i])) / x[i]**2
    assert abs(coefficient * (1 + a) * (2 + a) / a - 1) < 0.05
    if a == alpha:
        x_ex, g_ex = x, g
        mean_energy = np.sum(np.arange(SIZE) * STEP * p)
assert law_error < 1e-3
charging = e**2 / (2 * C)
mean_ratio = mean_energy * hbar / tau / charging
assert abs(mean_ratio - 1) < 5e-3

# Test: distributed capacitance alters the prefactor, not the power
ratio = C_wire / C
p_line = energy_distribution(alpha, lambda w: kappa_line(w, ratio))
x_line, g_line = numerical_conductance(alpha, p_line)
i, j = np.searchsorted(x_line, [0.008, 0.020])
line_slope = np.log(g_line[j] / g_line[i]) / np.log(x_line[j] / x_line[i])
assert abs(line_slope - alpha) < 2e-3
change = quad(lambda u: kappa_line(np.exp(u), ratio)
              - kappa_lumped(np.exp(u)), -14, 14, limit=300)[0]
line_factor = np.exp(-alpha * change)
assert abs(line_factor - 1) > 0.01
assert abs(g_line[j] / g_ex[j] / line_factor - 1) < 1e-3

# Test: current at finite temperature against the closed thermal formula
temp = 0.005
p_hot = energy_distribution(alpha, kappa_lumped, temp=temp)
energies = np.fft.fftfreq(SIZE) * SIZE * STEP + alpha * STEP / 2
thermal_error = 0.0
for bias in (0.005, 0.015, 0.05):
    current = np.sum(p_hot * (fermi_window(bias - energies, temp)
                              - fermi_window(-bias - energies, temp)))
    cold = power_law(alpha, bias) * bias / (1 + alpha)
    formula = cold * thermal_current_ratio(alpha, bias / (2*np.pi*temp))
    thermal_error = max(thermal_error, abs(current / formula - 1))
assert thermal_error < 6e-3

# Worked example and mesh convergence
V = np.array([10e-6, 30e-6, 100e-6])
x_V = e * V * tau / hbar
G_num = np.interp(x_V, x_ex, g_ex)
G_law = power_law(alpha, x_V)
assert np.max(np.abs(G_num / G_law - 1)) < 5e-3
p2 = energy_distribution(alpha, kappa_lumped, 2 * STEP, SIZE // 2)
x2, g2 = numerical_conductance(alpha, p2, 2 * STEP, 1000)
mesh_shift = np.max(np.abs(np.interp(x_V, x2, g2) / G_num - 1))
assert mesh_shift < 2e-3
window_slope = np.log(G_num[2] / G_num[0]) / np.log(V[2] / V[0])

# Size of neglected effects
thermal = thermal_conductance_ratio(alpha, e * V / (2 * np.pi * kB * T))
G_top = G_num[2] / R_T
I_top = G_top * V[2] / (1 + alpha)
lorenz = np.pi**2 / 3 * (kB / e)**2
T_hot = np.sqrt(T**2 + 2 * I_top * V[2] * R / lorenz)
hot = thermal_conductance_ratio(alpha, e * V[2] / (2*np.pi*kB*T_hot))
radius = np.sqrt(area / np.pi)
R_spread = 1 / (e * doping * mobility) / (4 * radius)
E_F = hbar**2 * (3 * np.pi**2 * doping)**(2 / 3) / (2 * mass_dos)
dos = 1.5 * doping / E_F
diffusion = mobility * 2 * E_F / (3 * e)
dos_scale = np.sqrt(e * V[2]) / (dos * (hbar * diffusion)**1.5)
E00_eV = hbar / 2 * np.sqrt(doping / (eps_si * mass_tunnel))

def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("contact side", side * 1e9, "nm")
show("doping", doping * 1e-6, "cm^-3")
show("barrier height", barrier_V, "eV")
show("contact resistivity", rho_contact * 1e4, "ohm cm2")
show("electron mobility", mobility * 1e4, "cm2/Vs")
show("temperature", T * 1e3, "mK")
show("series resistance R", R * 1e-3, "kohm")
show("resistance quantum h/e^2", R_K * 1e-3, "kohm", 6)
show("depletion width", depletion * 1e9, "nm")
show("contact capacitance", C_contact * 1e15, "fF")
show("stray capacitance", C_stray * 1e15, "fF")
show("total capacitance C", C * 1e15, "fF")
show("tunnel resistance R_T", R_T * 1e-3, "kohm")
show("exponent alpha", alpha)
show("time RC", tau * 1e12, "ps")
show("energy hbar/RC", hbar / tau / e * 1e3, "meV")
show("charging energy e^2/2C", charging / e * 1e3, "meV")
show("prefactor exp(-alpha gamma)/Gamma(1+alpha)", power_law(alpha, 1.0))
for v, xv, gn, gl, th in zip(V, x_V, G_num, G_law, thermal):
    name = f"at {v*1e6:.0f} uV"
    show(name + ", eV RC/hbar", xv)
    show(name + ", R_T dI/dV from modes", gn)
    show(name + ", R_T dI/dV from law", gl)
    show(name + ", dI/dV from modes", gn / R_T * 1e6, "uS")
    show(name + ", 20 mK over 0 K conductance", th, digits=5)
show("mean exponent 10 to 100 uV, from modes", window_slope)
show("largest relative mesh shift", mesh_shift, digits=2)
show("largest relative error of corrected law", law_error, digits=2)
show("largest error of Poisson probabilities", poisson_error, digits=2)
show("largest scaled error of ladder weights", ladder_error, digits=2)
show("mean emitted energy over e^2/2C", mean_ratio)
show("largest relative error of thermal formula", thermal_error, digits=2)
show("current at 100 uV", I_top * 1e9, "nA")
show("upper heated temperature at 100 uV, cold far end", T_hot * 1e3, "mK", 3)
show("heated over 0 K conductance at 100 uV, fixed temperature", hot, digits=5)
show("voltage division R dI/dV at 100 uV", R * G_top, digits=2)
show("higher-order scale R_K dI/dV at 100 uV", R_K * G_top, digits=2)
show("silicon spreading resistance, equipotential disc", R_spread, "ohm", 3)
show("exponent shift from spreading", 2 * R_spread / R_K, digits=2)
show("resistor capacitance", C_wire * 1e15, "fF")
show("conductance factor from it", line_factor)
show("exponent with it, from modes", line_slope)
show("barrier nonlinearity eV/E00 at 100 uV", V[2] / E00_eV, digits=2)
show("disorder density-of-states scale at 100 uV, without its small numerical factor", dos_scale, digits=2)
print("no test failed")
```

Printed output:

```
contact side: 50 nm
doping: 5e+19 cm^-3
barrier height: 0.65 eV
contact resistivity: 5e-06 ohm cm2
electron mobility: 80 cm2/Vs
temperature: 20 mK
series resistance R: 5 kohm
resistance quantum h/e^2: 25.8128 kohm
depletion width: 4.1 nm
contact capacitance: 0.06316 fF
stray capacitance: 0.1 fF
total capacitance C: 0.1632 fF
tunnel resistance R_T: 200 kohm
exponent alpha: 0.3874
time RC: 0.8158 ps
energy hbar/RC: 0.8068 meV
charging energy e^2/2C: 0.491 meV
prefactor exp(-alpha gamma)/Gamma(1+alpha): 0.9005
at 10 uV, eV RC/hbar: 0.01239
at 10 uV, R_T dI/dV from modes: 0.1643
at 10 uV, R_T dI/dV from law: 0.1644
at 10 uV, dI/dV from modes: 0.8217 uS
at 10 uV, 20 mK over 0 K conductance: 0.97159
at 30 uV, eV RC/hbar: 0.03718
at 30 uV, R_T dI/dV from modes: 0.2515
at 30 uV, R_T dI/dV from law: 0.2515
at 30 uV, dI/dV from modes: 1.257 uS
at 30 uV, 20 mK over 0 K conductance: 0.99681
at 100 uV, eV RC/hbar: 0.1239
at 100 uV, R_T dI/dV from modes: 0.4003
at 100 uV, R_T dI/dV from law: 0.401
at 100 uV, dI/dV from modes: 2.002 uS
at 100 uV, 20 mK over 0 K conductance: 0.99972
mean exponent 10 to 100 uV, from modes: 0.3867
largest relative mesh shift: 0.00013
largest relative error of corrected law: 7.8e-05
largest error of Poisson probabilities: 2.6e-05
largest scaled error of ladder weights: 0.00015
mean emitted energy over e^2/2C: 0.9984
largest relative error of thermal formula: 0.00086
current at 100 uV: 0.1443 nA
upper heated temperature at 100 uV, cold far end: 79.4 mK
heated over 0 K conductance at 100 uV, fixed temperature: 0.9954
voltage division R dI/dV at 100 uV: 0.01
higher-order scale R_K dI/dV at 100 uV: 0.052
silicon spreading resistance, equipotential disc: 138 ohm
exponent shift from spreading: 0.011
resistor capacitance: 0.05 fF
conductance factor from it: 1.036
exponent with it, from modes: 0.3874
barrier nonlinearity eV/E00 at 100 uV: 0.0013
disorder density-of-states scale at 100 uV, without its small numerical factor: 0.095
no test failed
```
